# The Dirac dipole sum rule: zero overall, nearly one for positive energies: a program that tests the result

```python
"""
Dipole sum rule of the one-electron Dirac Hamiltonian
    H = c alpha.p + beta m c^2 - Z e^2/(4 pi eps0 r).
    S = (2m/hbar^2) sum_n (E_n - E_0) |<n|z|0>|^2
Results under test:
    all states               S  = 0
    positive-energy states   S+ = 1 - <p^2 + 2 p_z^2>/(2 m^2 c^2) + higher order,
                             which is 1 - (5/6)(Z alpha)^2 for the 1s state.
Scaled units inside the program: length hbar/(Z alpha m c), energy
(Z alpha)^2 m c^2, hence m = hbar = 1, V = -1/r and c = 1/(Z alpha).
Initial states: kappa = -k, n = k, m_j = k - 1/2, radial functions without nodes
(k = 1: 1s1/2, k = 2: 2p3/2). G, F are the large and small radial functions.
S is found by diagonalizing H in B-splines with dual kinetic balance.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import BSpline
from scipy.linalg import eigh

ALPHA = const.fine_structure
MC2_KEV = const.m_e * const.c**2 / const.e / 1e3


def make_grid(intervals, r_first, r_last, degree=7, points=12):
    """Quadrature nodes, weights, and B-splines with two derivatives."""
    breaks = np.concatenate([[0.0], np.geomspace(r_first, r_last, intervals)])
    knots = np.concatenate([[0.0] * degree, breaks, [breaks[-1]] * degree])
    nodes, weights = np.polynomial.legendre.leggauss(points)
    half = np.diff(breaks)[:, None] / 2
    middle = (breaks[1:] + breaks[:-1])[:, None] / 2
    r = (middle + half * nodes).ravel()
    w = (half * weights).ravel()
    count = len(knots) - degree - 1
    spline = BSpline(knots, np.eye(count), degree)
    # zero at the origin (column 0 still has a slope there);
    # value and slope vanish at the outer end
    tables = [spline(r, nu=order)[:, 1:-2] for order in range(3)]
    return r, w, tables


def diagonalize(kappa, c, grid):
    """Energies and radial functions of all basis states of one kappa."""
    r, w, tables = grid
    x = r[:, None]
    # The splines are chosen by the behaviour at r = 0 without a Coulomb singularity:
    # a component with s-wave angular part then rises linearly (the large one for
    # kappa = -1, the small one for kappa = +1), and all others start as r^2 or
    # higher, so they omit the spline with a slope. For the point nucleus the exact
    # components start as r^sqrt(kappa^2 - (Z alpha)^2), which the splines only
    # approximate, with closely spaced knots near r = 0.
    u0, u1, _ = [t[:, int(kappa != -1):] for t in tables]
    d0, d1, d2 = [t[:, int(kappa != 1):] for t in tables]
    plus = (u1 + kappa * u0 / x) / (2 * c)
    minus = (d1 - kappa * d0 / x) / (2 * c)
    minus_slope = (d2 - kappa * d1 / x + kappa * d0 / x**2) / (2 * c)
    large = np.hstack([u0, minus])
    slope = np.hstack([u1, minus_slope])
    small = np.hstack([plus, d0])
    scale = 1 / np.sqrt(w @ (large**2 + small**2))
    large, slope, small = large * scale, slope * scale, small * scale
    wx = w[:, None]
    overlap = large.T @ (wx * large) + small.T @ (wx * small)
    kinetic = c * small.T @ (wx * (slope + kappa * large / x))
    ham = (large.T @ (wx * (c**2 - 1 / x) * large)
           + small.T @ (wx * (-c**2 - 1 / x) * small) + kinetic + kinetic.T)
    energy, vec = eigh((ham + ham.T) / 2, (overlap + overlap.T) / 2)
    return energy, large @ vec, small @ vec


def sum_rule(Z, k, grid):
    """Dipole sums from the nodeless state kappa = -k, split by sign of E_n."""
    c = 1 / (Z * ALPHA)
    r, w, _ = grid
    gamma = np.sqrt(k**2 - (Z * ALPHA)**2)
    ratio = gamma / k
    e0 = ratio * c**2
    shape = r**gamma * np.exp(-r / k)
    G0, F0 = np.sqrt(1 + ratio) * shape, -np.sqrt(1 - ratio) * shape
    norm = np.sqrt(w @ (G0**2 + F0**2))
    G0, F0 = G0 / norm, F0 / norm
    out = dict(e0=e0, c=c, gamma=gamma, pos=[], neg=[], neg_velocity=0.0,
               weight_all=0.0, weight_neg=0.0, first_f=[], first_e=[])
    # squared angular factors of cos(theta) for the two final kappa values
    for kappa, angular in ((k, 1 / (2 * k + 1)**2),
                           (-k - 1, 2 * k / (2 * k + 1)**2)):
        energy, G, F = diagonalize(kappa, c, grid)
        length = (w * r * G0) @ G + (w * r * F0) @ F
        step = kappa + k
        # radial matrix elements of c alpha_z, without using the energies
        velocity = c * ((step - 1) * ((w * F0) @ G) + (step + 1) * ((w * G0) @ F))
        strength = 2 * angular * (energy - e0) * length**2
        up = energy > 0
        out["pos"].append(strength[up].sum())
        out["neg"].append(strength[~up].sum())
        out["neg_velocity"] += (2 * angular * velocity[~up]**2
                                / (energy[~up] - e0)).sum()
        share = angular * velocity**2 / c**2
        out["weight_all"] += share.sum()
        out["weight_neg"] += share[~up].sum()
        out["first_f"].append(strength[up][0])
        out["first_e"].append(energy[up][0])
    out["S_pos"], out["S_neg"] = sum(out["pos"]), sum(out["neg"])
    out["total"] = out["S_pos"] + out["S_neg"]
    return out


def leading_coefficient(k):
    """<p^2 + 2 p_z^2>/2 in the nonrelativistic state, by quadrature."""
    l = k - 1
    u = lambda r: r**k * np.exp(-r / k)
    du = lambda r: (k * r**(k - 1) - r**k / k) * np.exp(-r / k)
    norm = quad(lambda r: u(r)**2, 0, np.inf)[0]
    p2 = quad(lambda r: du(r)**2 + l * (l + 1) * u(r)**2 / r**2, 0, np.inf)[0] / norm
    density = lambda t: (1 - t * t)**l
    cos2 = (quad(lambda t: t * t * density(t), -1, 1)[0]
            / quad(density, -1, 1)[0])
    return p2, cos2, p2 * (1 + 2 * cos2) / 2


grids = {k: make_grid(70, 1e-4 * k, 40.0 * k) for k in (1, 2)}
charges = (5, 10, 20, 40, 60, 80)
results = {(Z, k): sum_rule(Z, k, grids[k]) for k in (1, 2) for Z in charges}

# complete sum, closure of alpha_z^2 = 1, and velocity form of the negative part
for case, res in results.items():
    assert abs(res["total"]) < 1e-5, (case, res["total"])
    assert abs(res["weight_all"] - 1) < 1e-5, (case, res["weight_all"])
    assert abs(res["S_neg"] - res["neg_velocity"]) < 1e-5, (case, res["S_neg"])

# channel sums over all states against their closed form
heavy = results[80, 1]
channel = 2 * (2 * heavy["gamma"] + 1) / 9
assert abs(heavy["pos"][0] + heavy["neg"][0] + channel) < 1e-5
assert abs(heavy["pos"][1] + heavy["neg"][1] - channel) < 1e-5

# lowest final states against the exact Coulomb energies: no spurious states
exact_half = heavy["c"]**2 / np.sqrt(1 + (80 * ALPHA / (1 + heavy["gamma"]))**2)
exact_three = heavy["c"]**2 * np.sqrt(4 - (80 * ALPHA)**2) / 2
assert abs(heavy["first_e"][0] - exact_half) < 1e-5
assert abs(heavy["first_e"][1] - exact_three) < 1e-5

# stability against a coarser basis
coarse = sum_rule(80, 1, make_grid(50, 3e-4, 40.0))
basis_change = abs(coarse["S_pos"] - heavy["S_pos"])
assert basis_change < 5e-5, basis_change


# coefficient of (Z alpha)^2, extrapolated to small Z alpha
def coefficient(Z, k):
    return (1 - results[Z, k]["S_pos"]) / (Z * ALPHA)**2


extrapolated, predicted = {}, {}
for k in (1, 2):
    extrapolated[k] = (4 * coefficient(5, k) - coefficient(10, k)) / 3
    predicted[k] = leading_coefficient(k)
    # the tolerance covers the higher orders left by the extrapolation
    assert abs(extrapolated[k] - predicted[k][2]) < 1e-3, (k, extrapolated[k])

za = 80 * ALPHA
gap = 2 * heavy["weight_neg"] / abs(heavy["S_neg"])
to_kev = za**2 * MC2_KEV
print("Hydrogen-like ion, Z = 80, point nucleus, initial state 1s")
print(f"electron rest energy m c^2          {MC2_KEV:.3f} keV")
print(f"Z alpha (dimensionless)             {za:.5f}")
print(f"gamma (dimensionless)               {heavy['gamma']:.5f}")
print(f"1s binding energy                   {(1 - heavy['gamma']) * MC2_KEV:.3f} keV")
for i, name in enumerate(("p1/2", "p3/2")):
    print(f"{name}: excitation energy 1s-2p       "
          f"{(heavy['first_e'][i] - heavy['e0']) * to_kev:.3f} keV")
    print(f"{name}: oscillator strength 1s-2p     {heavy['first_f'][i]:.5f}")
    print(f"{name}: sum, positive energies        {heavy['pos'][i]:.5f}")
    print(f"{name}: sum, negative energies        {heavy['neg'][i]:.5f}")
    print(f"{name}: sum, all energies             {heavy['pos'][i] + heavy['neg'][i]:.5f}")
print(f"closed form (2/9)(2 gamma + 1)      {channel:.5f}")
print(f"S+ (dimensionless)                  {heavy['S_pos']:.5f}")
print(f"S- (dimensionless)                  {heavy['S_neg']:.5f}")
print(f"S- from velocity form               {heavy['neg_velocity']:.5f}")
print(f"|S+ + S-|                           {abs(heavy['total']):.1e}")
print(f"change of S+ in coarser basis       {basis_change:.1e}")
print(f"weight of alpha_z|0> in E<0 states  {heavy['weight_neg']:.5f}")
print(f"effective gap to E<0 states         {gap:.4f} m c^2")
print(f"effective gap to E<0 states         {gap * MC2_KEV:.1f} keV")
for k, name in ((1, "1s"), (2, "2p3/2, m_j = 3/2")):
    p2, cos2, lead = predicted[k]
    print(f"Initial state {name}")
    print(f"  <p^2>/(Z alpha m c)^2 = {p2:.5f}, <p_z^2>/<p^2> = {cos2:.5f}")
    print("   Z  Z alpha      S+        S-     leading  (1-S+)/(Z alpha)^2")
    for Z in charges:
        res = results[Z, k]
        print(f"  {Z:2d}  {Z * ALPHA:.5f}  {res['S_pos']:.5f}  {res['S_neg']:.5f}"
              f"  {1 - lead * (Z * ALPHA)**2:.5f}  {coefficient(Z, k):.4f}")
    print(f"  coefficient: extrapolated {extrapolated[k]:.4f}, derived {lead:.4f}")
print("OK")
```

Printed output:

```
Hydrogen-like ion, Z = 80, point nucleus, initial state 1s
electron rest energy m c^2          510.999 keV
Z alpha (dimensionless)             0.58379
gamma (dimensionless)               0.81191
1s binding energy                   96.116 keV
p1/2: excitation energy 1s-2p       71.494 keV
p1/2: oscillator strength 1s-2p     0.11365
p1/2: sum, positive energies        0.19560
p1/2: sum, negative energies        -0.77867
p1/2: sum, all energies             -0.58307
p3/2: excitation energy 1s-2p       73.862 keV
p3/2: oscillator strength 1s-2p     0.23256
p3/2: sum, positive energies        0.59221
p3/2: sum, negative energies        -0.00914
p3/2: sum, all energies             0.58307
closed form (2/9)(2 gamma + 1)      0.58307
S+ (dimensionless)                  0.78782
S- (dimensionless)                  -0.78782
S- from velocity form               -0.78782
|S+ + S-|                           2.7e-13
change of S+ in coarser basis       7.1e-11
weight of alpha_z|0> in E<0 states  0.91257
effective gap to E<0 states         2.3167 m c^2
effective gap to E<0 states         1183.8 keV
Initial state 1s
  <p^2>/(Z alpha m c)^2 = 1.00000, <p_z^2>/<p^2> = 0.33333
   Z  Z alpha      S+        S-     leading  (1-S+)/(Z alpha)^2
   5  0.03649  0.99889  -0.99889  0.99889  0.8302
  10  0.07297  0.99562  -0.99562  0.99556  0.8220
  20  0.14595  0.98302  -0.98302  0.98225  0.7970
  40  0.29189  0.93747  -0.93747  0.92900  0.7339
  60  0.43784  0.87102  -0.87102  0.84025  0.6728
  80  0.58379  0.78782  -0.78782  0.71599  0.6226
  coefficient: extrapolated 0.8329, derived 0.8333
Initial state 2p3/2, m_j = 3/2
  <p^2>/(Z alpha m c)^2 = 0.25000, <p_z^2>/<p^2> = 0.20000
   Z  Z alpha      S+        S-     leading  (1-S+)/(Z alpha)^2
   5  0.03649  0.99977  -0.99977  0.99977  0.1749
  10  0.07297  0.99907  -0.99907  0.99907  0.1748
  20  0.14595  0.99629  -0.99629  0.99627  0.1742
  40  0.29189  0.98535  -0.98535  0.98509  0.1720
  60  0.43784  0.96762  -0.96762  0.96645  0.1689
  80  0.58379  0.94362  -0.94362  0.94036  0.1654
  coefficient: extrapolated 0.1750, derived 0.1750
OK
```
